**Charge-depletion time of a diode under a linear current ramp**

The program finds the time $T$ at which the stored charge $Q$ vanishes when $dQ/dt=I-at-Q/\tau$ and $0<Q(0)=Q_0\le I\tau$; $I$ is the forward current, $a$ the ramp rate and $\tau$ the lifetime. It asserts that the bracketed Newton root agrees with a 60-digit Lambert-function root and with direct integration of the charge equation. It also asserts the bracket, the quadratic error ratio, the charge balance and the leading corrections in the slow-ramp and long-lifetime limits. For 25 A, 100 A/µs and 0.5 µs, the output gives $T=0.599$ µs and a reverse current of 34.9 A at depletion. At fixed $Q_0=12.5$ µC the time tends to 0.809 µs as the lifetime grows, whereas for $Q_0=I\tau$ it diverges as $\sqrt{2I\tau/a}$. A one-dimensional diffusion calculation with rough 4H-SiC parameters shows the p+ junction clearing at 0.446 µs, with 40% of the initial charge still stored. The program also sizes hot operation, quadratic emitter loss, depletion charge and peak field.

## Verification by program

```python
"""Charge-depletion time of a diode under a linear current ramp.

Result under test: if dQ/dt = I - a*t - Q/tau and 0 < Q(0)=Q0 <= I*tau, then
the only positive zero T of Q is T = tau*x, where
    F(x) = x - s - 1 + (1+s-kappa)*exp(-x) = 0,
    s = I/(a*tau), kappa = Q0/(a*tau**2).
Newton iteration from the upper end of
    s < x < min(s+1, s+sqrt(s**2+2*kappa)) descends to this root.
Limits: T-I/a -> tau for a slow ramp; T -> [I+sqrt(I**2+2*a*Q0)]/a for
infinite lifetime at fixed Q0; T ~ sqrt(2*I*tau/a) if Q0=I*tau.
I: forward current (A), a: ramp (A/us), tau: lifetime (us), Q: charge (uC).
Lengths in the diffusion calculation are in um, diffusivities in um^2/us.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import e as q_e, k as k_B, epsilon_0
from scipy.integrate import solve_ivp, quad

EPS = np.finfo(float).eps


def h_function(x):
    """x + exp(-x) - 1 without cancellation at small x."""
    if abs(x) > 0.5:
        return x + math.expm1(-x)
    term, total = x * x / 2, 0.0
    for order in range(3, 25):
        total += term
        term *= -x / order
    return total


def bracket(s, kappa):
    return s, min(s + 1, s + math.sqrt(s * s + 2 * kappa))


def scaled_root(s, kappa, from_low=False):
    """Return root, list of iterates and number of bisection steps."""
    low, high = bracket(s, kappa)
    x = low if from_low else high
    history, bisections = [x], 0
    deficit = s - kappa
    for _ in range(80):
        value = h_function(x) + deficit * math.expm1(-x) - kappa
        slope = -math.expm1(-x) - deficit * math.exp(-x)
        if value == 0:
            return x, history, bisections
        if value > 0:
            high = x
        else:
            low = x
        new = x - value / slope if slope > 0 else math.inf
        if not low <= new <= high:
            new = 0.5 * (low + high)
            bisections += 1
        history.append(new)
        if abs(new - x) <= 8 * EPS * abs(new):
            return new, history, bisections
        x = new
    raise RuntimeError("no convergence")


def depletion_time(current, ramp, tau, charge0):
    s = current / (ramp * tau)
    kappa = charge0 / (ramp * tau**2)
    return tau * scaled_root(s, kappa)[0]


def lossless_time(current, ramp, charge0):
    return (current + math.sqrt(current**2 + 2 * ramp * charge0)) / ramp


def stored_charge(t, current, ramp, tau, charge0):
    return (tau * (current - ramp * t) + ramp * tau**2
            + (charge0 - current * tau - ramp * tau**2) * np.exp(-t / tau))


def integrate_to_zero(rate, charge0, t_max):
    def empty(t, y):
        return y[0]
    empty.terminal, empty.direction = True, -1
    return solve_ivp(rate, (0, t_max), [charge0], method="DOP853",
                     events=empty, rtol=1e-11, atol=1e-12,
                     max_step=t_max / 100)


def junction_clearing(current, ramp, tau, width, d_n, d_p, cells):
    """Ambipolar plasma; return clearing time, charge left, charge-law error.

    At the p+ contact only holes carry current, at the n+ contact only
    electrons.  Cell contents are charges in uC.
    """
    steps = 1200
    d_a = 2 * d_n * d_p / (d_n + d_p)
    dx = width / cells
    matrix = np.diag(np.full(cells, -2.0))
    matrix += np.diag(np.ones(cells - 1), 1) + np.diag(np.ones(cells - 1), -1)
    matrix[0, 0] = matrix[-1, -1] = -1
    matrix = matrix * d_a / dx**2 - np.eye(cells) / tau
    inflow = np.zeros(cells)
    inflow[0], inflow[-1] = d_a / (2 * d_p), d_a / (2 * d_n)
    content = np.linalg.solve(-matrix, inflow * current)
    charge0 = current * tau
    dt = depletion_time(current, ramp, tau, charge0) / steps
    left = np.eye(cells) - dt / 2 * matrix
    advance = np.linalg.solve(left, np.eye(cells) + dt / 2 * matrix)
    source = np.linalg.solve(left, inflow * dt)
    edge_old = content[0] / dx + current * dx / (4 * d_p)
    total_old, error = content.sum(), 0.0
    for step in range(1, steps + 1):
        t = step * dt
        content = advance @ content + source * (current - ramp * (t - dt / 2))
        edge = content[0] / dx + (current - ramp * t) * dx / (4 * d_p)
        total = content.sum()
        law = stored_charge(t, current, ramp, tau, charge0)
        error = max(error, abs(total - law) / charge0)
        if edge <= 0:
            part = edge_old / (edge_old - edge)
            return (t - dt + part * dt,
                    total_old + part * (total - total_old), error)
        edge_old, total_old = edge, total
    raise RuntimeError("junction did not clear")


# ---- Newton root against a 60-digit Lambert-function root, and the bounds
mp.mp.dps = 60
worst_root, most_iterations = 0.0, 0
for s in np.logspace(-8, 3, 45):
    for filling in (0.01, 0.3, 0.8, 1.0):
        s, kappa = float(s), float(filling * s)
        x, history, _ = scaled_root(s, kappa)
        S, K = mp.mpf(s), mp.mpf(kappa)
        reference = S + 1 + mp.re(mp.lambertw(-(1 + S - K) * mp.exp(-1 - S)))
        worst_root = max(worst_root, float(abs(x / reference - 1)))
        most_iterations = max(most_iterations, len(history) - 1)
        assert s < reference
        assert x <= bracket(s, kappa)[1] * (1 + 1e-14)
        assert reference > mp.sqrt(2 * K)
        assert all(b <= a_ * (1 + 1e-13)
                   for a_, b in zip(history, history[1:]))
assert worst_root < 1e-13
assert most_iterations <= 12

# ---- closed form and root against direct integration
worst_ode = 0.0
for current, ramp, tau, filling in ((25, 100, 0.5, 1), (25, 10, 0.5, 1),
                                    (25, 1000, 0.5, 0.3), (8, 5, 3, 0.6)):
    charge0 = filling * current * tau
    T = depletion_time(current, ramp, tau, charge0)
    run = integrate_to_zero(lambda t, y: [current - ramp * t - y[0] / tau],
                            charge0, 1.5 * T)
    worst_ode = max(worst_ode, abs(run.t_events[0][0] / T - 1))
    law = stored_charge(run.t, current, ramp, tau, charge0)
    assert np.max(np.abs(run.y[0] - law)) < 1e-8 * charge0
assert worst_ode < 1e-8

# ---- example inputs: rough values for a 3.3 kV-class 4H-SiC PiN diode
I_F, ramp, tau = 25.0, 100.0, 0.5
area, width, doping = 0.25, 30.0, 3e15
mu_n, mu_p, temperature = 900.0, 110.0, 300.0
bus, eps_r, v_sat, critical = 1800.0, 9.7, 1e7, 2.0
Q0 = I_F * tau
s0 = I_F / (ramp * tau)
x0, iterates, _ = scaled_root(s0, s0)
T0 = tau * x0
I_R = ramp * T0 - I_F

# ---- quadratic convergence, lower-end start and the unphysical root
curvature_ratio = math.exp(-x0) / (2 * (x0 - s0))
S = mp.mpf(s0)
exact_x = S + 1 + mp.re(mp.lambertw(-mp.exp(-1 - S)))
errors = [float(mp.mpf(x) - exact_x) for x in iterates]
pairs = [(p, n) for p, n in zip(errors, errors[1:]) if n > 1e-12]
measured_ratio = pairs[-1][1] / pairs[-1][0]**2
assert abs(measured_ratio / curvature_ratio - 1) < 0.02
x_low, low_history, low_bisections = scaled_root(0.05, 0.05, True)
assert low_bisections >= 1
assert abs(x_low / scaled_root(0.05, 0.05)[0] - 1) < 1e-13

t_pulse = 0.2
Q_pulse = I_F * tau * -math.expm1(-t_pulse / tau)
charging = solve_ivp(lambda t, y: [I_F - y[0] / tau], (0, t_pulse), [0.0],
                     rtol=1e-10, atol=1e-12)
assert abs(charging.y[0, -1] / Q_pulse - 1) < 1e-7
T_pulse = depletion_time(I_F, ramp, tau, Q_pulse)
kappa_p = Q_pulse / (ramp * tau**2)
x_bad = 0.0
for _ in range(40):
    f_bad = x_bad - kappa_p + (1 + s0 - kappa_p) * math.expm1(-x_bad)
    x_bad -= f_bad / (1 - (1 + s0 - kappa_p) * math.exp(-x_bad))
assert x_bad < -0.01
assert abs(stored_charge(tau * x_bad, I_F, ramp, tau, Q_pulse)) < 1e-10

# ---- slow-ramp limit with its leading correction
for s in (8.0, 10.0, 12.0):
    for filling in (0.4, 1.0):
        gap = s + 1 - scaled_root(s, filling * s)[0]
        leading = (1 + s * (1 - filling)) * math.exp(-1 - s)
        assert abs(gap / leading - 1) < 2 * leading + 1e-8

# ---- long lifetime after a long forward period: remainder of fourth order
remainders = []
for u in (0.04, 0.02):
    root = scaled_root(u * u / 2, u * u / 2)[0]
    remainders.append(root - (u + u**2 / 6 + u**3 / 36))
steady_order = math.log2(abs(remainders[0] / remainders[1]))
assert abs(steady_order - 4) < 0.1

# ---- long lifetime at fixed charge: remainder of second order in 1/tau
T_inf = lossless_time(I_F, ramp, Q0)
moment = quad(lambda t: Q0 + I_F * t - ramp * t * t / 2, 0, T_inf)[0]
slope_inf = moment / (ramp * T_inf - I_F)
remainders = [depletion_time(I_F, ramp, life, Q0) - T_inf + slope_inf / life
              for life in (100.0, 200.0)]
fixed_order = math.log2(abs(remainders[0] / remainders[1]))
assert abs(fixed_order - 2) < 0.1

# ---- charge balance by quadrature
recombined = quad(lambda t: stored_charge(t, I_F, ramp, tau, Q0) / tau,
                  0, T0)[0]
extracted = I_R**2 / (2 * ramp)
forward_added = I_F**2 / (2 * ramp)
assert abs(Q0 + forward_added - recombined - extracted) < 1e-9 * Q0

# ---- neglected spatial profile
thermal = k_B * temperature / q_e
D_n, D_p = 100 * thermal * mu_n, 100 * thermal * mu_p
D_a = 2 * D_n * D_p / (D_n + D_p)
coarse = junction_clearing(I_F, ramp, tau, width, D_n, D_p, 100)
T_clear, Q_left, law_error = junction_clearing(
    I_F, ramp, tau, width, D_n, D_p, 200)
assert abs(coarse[0] / T_clear - 1) < 0.005
assert law_error < 1e-5
assert T_clear < T0
fast = junction_clearing(I_F, ramp, tau, width, 300 * D_n, 300 * D_p, 100)
assert abs(fast[0] / T0 - 1) < 0.02

# ---- hot operation: assumed doubled lifetime and halved mobilities
hot_T, hot_tau = 425.0, 2 * tau
hot_depletion = depletion_time(I_F, ramp, hot_tau, I_F * hot_tau)
hot_scale = 0.5 * hot_T / temperature
hot_clear = junction_clearing(I_F, ramp, hot_tau, width, hot_scale * D_n,
                              hot_scale * D_p, 200)[0]

# ---- assumed share of the initial loss quadratic in charge (emitters)
share = 0.2
quadratic = integrate_to_zero(
    lambda t, y: [I_F - ramp * t - (1 - share) * y[0] / tau
                  - share * y[0]**2 / (tau * Q0)], Q0, 2 * T0)
T_quadratic = quadratic.t_events[0][0]

# ---- density, depletion charge and field, with moving holes included
density = Q0 * 1e-6 / (q_e * area * width * 1e-4)
epsilon = eps_r * epsilon_0 / 100
moving = I_R / area / (q_e * v_sat)
space_charge = doping + moving
field = math.sqrt(2 * q_e * space_charge * bus / epsilon) / 1e6
depth = math.sqrt(2 * epsilon * bus / (q_e * doping)) * 1e4
assert depth < width
Q_dep = q_e * doping * depth * 1e-4 * area * 1e6
assert density > 10 * doping

print(f"Inputs: I={I_F:.1f} A, ramp={ramp:.1f} A/us, tau={tau:.2f} us")
print(f"Area={area:.2f} cm2, drift={width:.1f} um, doping={doping:.1e} cm^-3")
print(f"Mobilities n,p={mu_n:.0f}, {mu_p:.0f} cm2/Vs at {temperature:.0f} K")
print(f"Initial charge Q0={Q0:.3f} uC; s=kappa={s0:.4f} (no unit)")
print(f"Current-zero time I/a={I_F/ramp:.4f} us")
print("Scaled bracket: %.6f to %.6f (no unit)" % bracket(s0, s0))
for number, (x, error) in enumerate(zip(iterates, errors)):
    print(f"Iterate {number}: x={x:.12f}, error={error:.2e} (no unit)")
print(f"Error ratio measured={measured_ratio:.5f}, "
      f"predicted={curvature_ratio:.5f}")
print(f"Depletion time T={T0:.6f} us = {1000*T0:.2f} ns")
print(f"Reverse current at T={I_R:.3f} A")
print(f"Charge added before current zero={forward_added:.4f} uC")
print(f"Recombined={recombined:.4f} uC, extracted={extracted:.4f} uC")
print(f"Worst relative root error on grid={worst_root:.1e}")
print(f"Most Newton iterations on grid={most_iterations}")
print(f"Worst relative time difference from integration={worst_ode:.1e}")
print(f"Lower-end start at s=0.05: bisections={low_bisections}, "
      f"iterations={len(low_history)-1}")
print("Ramp scan, Q0=I*tau: ramp A/us; s; times in us")
for rate in (10.0, 100.0, 1000.0):
    time = depletion_time(I_F, rate, tau, Q0)
    print(f"a={rate:.0f}, s={I_F/rate/tau:.3f}, T={time:.5f}, "
          f"I/a+tau={I_F/rate+tau:.5f}, "
          f"sqrt(2I*tau/a)={math.sqrt(2*I_F*tau/rate):.5f}")
    print(f"  lossless time={lossless_time(I_F, rate, Q0):.5f} us, "
          f"reverse current={rate*time-I_F:.3f} A")
print(f"Lifetime scan at fixed Q0={Q0:.3f} uC and a={ramp:.0f} A/us")
for life in (0.5, 5.0, 50.0, 500.0):
    print(f"tau={life:.1f} us: T={depletion_time(I_F, ramp, life, Q0):.6f} us,"
          f" first-order formula={T_inf-slope_inf/life:.6f} us")
print(f"Infinite-lifetime time at fixed Q0={T_inf:.6f} us")
print(f"Remainder orders: steady in u={steady_order:.3f}, "
      f"fixed Q0 in 1/tau={fixed_order:.3f}")
print(f"Pulse {t_pulse:.2f} us: Q0={Q_pulse:.4f} uC, T={T_pulse:.5f} us")
print(f"Newton from zero for pulse: unphysical time={tau*x_bad:.5f} us")
print(f"Ambipolar diffusivity={D_a/100:.3f} cm2/s, "
      f"diffusion length={math.sqrt(D_a*tau):.2f} um")
print(f"Junction clearing={T_clear:.4f} us, ratio to T={T_clear/T0:.3f}")
print(f"At clearing: charge left={Q_left:.3f} uC ({100*Q_left/Q0:.1f}% of Q0),"
      f" reverse current={ramp*T_clear-I_F:.2f} A")
print(f"Diffusivities x300: clearing/T={fast[0]/T0:.4f}")
print(f"Hot case {hot_T:.0f} K, tau={hot_tau:.1f} us, mobilities halved: "
      f"T={hot_depletion:.4f} us, clearing={hot_clear:.4f} us")
print(f"Quadratic loss share {share:.2f}: T={T_quadratic:.5f} us, "
      f"change={100*(T_quadratic/T0-1):.2f}%")
print(f"Mean plasma density={density:.3e} cm^-3")
print(f"Bus={bus:.0f} V: depletion depth={depth:.2f} um, "
      f"charge={Q_dep:.3f} uC ({100*Q_dep/Q0:.2f}% of Q0)")
print(f"Moving-hole density={moving:.2e} cm^-3 at velocity {v_sat:.0e} cm/s")
print(f"Peak field={field:.3f} MV/cm; rough breakdown input={critical:.1f}")
print("verified")
```

Running it gives:

```
Inputs: I=25.0 A, ramp=100.0 A/us, tau=0.50 us
Area=0.25 cm2, drift=30.0 um, doping=3.0e+15 cm^-3
Mobilities n,p=900, 110 cm2/Vs at 300 K
Initial charge Q0=12.500 uC; s=kappa=0.5000 (no unit)
Current-zero time I/a=0.2500 us
Scaled bracket: 0.500000 to 1.500000 (no unit)
Iterate 0: x=1.500000000000, error=3.02e-01 (no unit)
Iterate 1: x=1.212783083211, error=1.45e-02 (no unit)
Iterate 2: x=1.198335098818, error=4.47e-05 (no unit)
Iterate 3: x=1.198290437747, error=4.31e-10 (no unit)
Iterate 4: x=1.198290437316, error=-7.45e-18 (no unit)
Error ratio measured=0.21602, predicted=0.21603
Depletion time T=0.599145 us = 599.15 ns
Reverse current at T=34.915 A
Charge added before current zero=3.1250 uC
Recombined=9.5299 uC, extracted=6.0951 uC
Worst relative root error on grid=4.4e-16
Most Newton iterations on grid=5
Worst relative time difference from integration=5.6e-16
Lower-end start at s=0.05: bisections=1, iterations=7
Ramp scan, Q0=I*tau: ramp A/us; s; times in us
a=10, s=5.000, T=2.99876, I/a+tau=3.00000, sqrt(2I*tau/a)=1.58114
  lossless time=5.45804 us, reverse current=4.988 A
a=100, s=0.500, T=0.59915, I/a+tau=0.75000, sqrt(2I*tau/a)=0.50000
  lossless time=0.80902 us, reverse current=34.915 A
a=1000, s=0.050, T=0.16691, I/a+tau=0.52500, sqrt(2I*tau/a)=0.15811
  lossless time=0.18508 us, reverse current=141.905 A
Lifetime scan at fixed Q0=12.500 uC and a=100 A/us
tau=0.5 us: T=0.599145 us, first-order formula=0.470246 us
tau=5.0 us: T=0.777192 us, first-order formula=0.775140 us
tau=50.0 us: T=0.805651 us, first-order formula=0.805629 us
tau=500.0 us: T=0.808678 us, first-order formula=0.808678 us
Infinite-lifetime time at fixed Q0=0.809017 us
Remainder orders: steady in u=4.002, fixed Q0 in 1/tau=1.997
Pulse 0.20 us: Q0=4.1210 uC, T=0.50860 us
Newton from zero for pulse: unphysical time=-0.14858 us
Ambipolar diffusivity=5.068 cm2/s, diffusion length=15.92 um
Junction clearing=0.4457 us, ratio to T=0.744
At clearing: charge left=4.962 uC (39.7% of Q0), reverse current=19.57 A
Diffusivities x300: clearing/T=0.9973
Hot case 425 K, tau=1.0 us, mobilities halved: T=0.8012 us, clearing=0.5593 us
Quadratic loss share 0.20: T=0.60683 us, change=1.28%
Mean plasma density=1.040e+17 cm^-3
Bus=1800 V: depletion depth=25.36 um, charge=0.305 uC (2.44% of Q0)
Moving-hole density=8.72e+13 cm^-3 at velocity 1e+07 cm/s
Peak field=1.440 MV/cm; rough breakdown input=2.0
verified
```
